# Barrier height from a Fowler-Nordheim slope, and its mass uncertainty: a numerical check

```python
"""
Fowler-Nordheim (FN) barrier inference for a metal/oxide/metal capacitor.
Result under test: ln(J/F^2) against 1/F has slope -B, where
    B = (4/3) sqrt(2 m m0) phi^(3/2) / (q hbar),
so phi is proportional to B^(2/3) m^(-1/3).
J: current density; F: cathode field; m: oxide tunnelling mass / m0;
phi: barrier above the metal Fermi level. Internal units: eV, nm, V/nm.
One V/nm equals 10 MV/cm. Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import airy

q, hbar, m0 = const.e, const.hbar, const.m_e
kinetic = hbar**2 / (2 * m0 * q) * 1e18       # hbar^2/(2 m0), eV nm^2
slope_input = 24.0                            # V/nm
mass = 0.4
thickness = 10.0                              # nm
fields = np.linspace(0.70, 0.95, 26)          # V/nm
field_mid = 0.80                              # V/nm
temperature = 300.0                           # K
kT = const.k * temperature / q                # eV
fermi_energy = 11.7                           # eV, aluminium, rough
optical_eps = 2.13                            # silicon dioxide, rough
static_eps = 3.9                              # silicon dioxide, rough
band_gap = 9.0                                # eV, silicon dioxide, rough
breakdown = 1.0                               # V/nm, rough
trap_density = 1e12                           # electrons/cm^2
image_C = q / (16 * np.pi * const.epsilon_0 * optical_eps) * 1e9


def barrier(slope, m):
    return (0.75 * slope * np.sqrt(kinetic / m))**(2 / 3)


def fn_slope(phi, m):
    return 4 / 3 * np.sqrt(m / kinetic) * phi**1.5


phi0 = barrier(slope_input, mass)

# The semiclassical exponent is integrated directly from the decay constant.
def direct_exponent(phi, field, m):
    decay = lambda x: np.sqrt(max(phi - field * x, 0) * m / kinetic)
    return 2 * quad(decay, 0, phi / field, epsabs=1e-10)[0]


for field in (0.7, 0.95):
    assert abs(direct_exponent(phi0, field, mass) * field
               / slope_input - 1) < 1e-6

# Invert the integrated exponent numerically to test the mass law.
def numerical_barrier(m):
    return brentq(lambda p: direct_exponent(p, field_mid, m) * field_mid
                  - slope_input, 1.5, 6.0)


phi_light, phi_heavy = barrier(slope_input, 0.3), barrier(slope_input, 0.5)
for m, expected in ((0.3, phi_light), (0.5, phi_heavy)):
    assert abs(numerical_barrier(m) - expected) < 1e-5
    assert abs(expected - phi0 * (mass / m)**(1 / 3)) < 1e-10
derivative = -phi0 / (3 * mass)
numeric_derivative = (numerical_barrier(0.401)
                      - numerical_barrier(0.399)) / 0.002
assert abs(numeric_derivative / derivative - 1) < 1e-3

# Quadrature over normal distributions tests linear uncertainty propagation.
u_m, u_B = 0.05, 0.5
u_from_m = phi0 * u_m / (3 * mass)
u_from_B = phi0 * 2 * u_B / (3 * slope_input)
u_phi = np.hypot(u_from_m, u_from_B)
gh_x, gh_w = np.polynomial.hermite.hermgauss(12)
m_samples = mass + np.sqrt(2) * u_m * gh_x[:, None]
B_samples = slope_input + np.sqrt(2) * u_B * gh_x[None, :]
weights = gh_w[:, None] * gh_w[None, :] / np.pi
phi_samples = barrier(B_samples, m_samples)
mean_phi = np.sum(weights * phi_samples)
u_quadrature = np.sqrt(np.sum(weights * (phi_samples - mean_phi)**2))
assert abs(u_quadrature / u_phi - 1) < 0.05  # finite mass spread

# Angular substitution removes square-root endpoints, including image force.
gl_x, gl_w = np.polynomial.legendre.leggauss(80)
theta, theta_w = np.pi * gl_x / 2, np.pi * gl_w / 2


def exponent(height, field, m, image=0.0):
    height = np.asarray(height, dtype=float)
    width = np.sqrt(height**2 - 4 * field * image) / field
    middle, half = height / (2 * field), width / 2
    x = middle[..., None] + half[..., None] * np.sin(theta)
    integrand = half[..., None]**2 * np.cos(theta)**2 * np.sqrt(field / x)
    return 2 * np.sqrt(m / kinetic) * np.sum(theta_w * integrand, axis=-1)


# Sum explicitly over total energy and conserved transverse wavevector.
def direct_current(phi, field, m):
    count = 200
    energy_step = 1.5 / count
    energy = -(np.arange(count) + 0.5) * energy_step
    k_max = np.sqrt(1.5 * m / kinetic)
    k_step = k_max / count
    k_parallel = (np.arange(count) + 0.5) * k_step
    height = phi - energy[:, None] + kinetic * k_parallel**2 / m
    transmission = np.exp(-exponent(height, field, m))
    integral = np.sum(transmission * k_parallel) * energy_step * k_step
    return 2 * q**2 / const.h / (2 * np.pi) * integral * 1e14


def fn_current(phi, field, m):
    prefactor = q**2 / (8 * np.pi * const.h * phi) * (field * 1e9)**2
    return prefactor * np.exp(-fn_slope(phi, m) / field) * 1e-4


supply_ratios = []
for m in (0.3, 0.5):
    ratio = direct_current(phi0, field_mid, m) / fn_current(phi0, field_mid, m)
    supply_ratios.append(ratio)
    assert abs(ratio - 1) < 0.06  # FN linearizes the exponent in energy

# Reduced supply integral for fits at zero or finite temperature.
energy_grid = np.arange(-500, 241) * 0.005


def current(phi, field, m, thermal=0.0, image=0.0):
    if thermal:
        supply = thermal * np.logaddexp(0, -energy_grid / thermal)
    else:
        supply = np.maximum(-energy_grid, 0)
    transmission = np.exp(-exponent(phi - energy_grid, field, m, image))
    integral = np.sum(supply * transmission) * 0.005
    factor = q**3 * m * m0 / (2 * np.pi**2 * hbar**3)
    return factor * integral * 1e-4


assert abs(current(phi0, field_mid, mass)
           / direct_current(phi0, field_mid, mass) - 1) < 0.005


def fit_slope(log_values):
    return -np.polyfit(1 / fields, log_values, 1)[0]


def current_slope(phi, thermal=0.0, image=0.0):
    values = np.array([current(phi, f, mass, thermal, image) for f in fields])
    return fit_slope(np.log(values / fields**2))


def corrected_barrier(fitted):
    return phi0 * (slope_input / fitted)**(2 / 3)


slope_cold = current_slope(phi0)
assert abs(slope_cold / slope_input - 1) < 0.005
cold_values = np.array([current(phi0, f, mass) for f in fields])
slope_without_division = fit_slope(np.log(cold_values))
assert abs(slope_without_division - slope_input
           - 2 * np.mean(fields)) < 0.15
slope_thermal = current_slope(phi0, thermal=kT)
slope_image = current_slope(phi0, image=image_C)
slope_both = current_slope(phi0, kT, image_C)
phi_both = brentq(lambda p: current_slope(p, kT, image_C)
                  - slope_input, 2.9, 3.6)
assert abs(phi_both - corrected_barrier(slope_both)) < 0.01

c_energy = 2 * np.sqrt(mass * phi0 / kinetic) / field_mid
thermal_argument = np.pi * c_energy * kT
thermal_formula = thermal_argument / np.sin(thermal_argument)
current_cold = current(phi0, field_mid, mass)
thermal_ratio = current(phi0, field_mid, mass, thermal=kT) / current_cold
assert abs(thermal_ratio / thermal_formula - 1) < 0.03

image_ratio = current(phi0, field_mid, mass, image=image_C) / current_cold
image_lowering = 2 * np.sqrt(field_mid * image_C)
inverse = 1 / field_mid
step = 1e-3
image_local = (exponent(phi0, 1 / (inverse + step), mass, image_C)
               - exponent(phi0, 1 / (inverse - step), mass, image_C)) / (2*step)
image_formula = slope_input * (1 - (image_lowering / phi0)**2 / 6)
assert abs(image_local / image_formula - 1) < 0.004

# Exact Airy matching, with an infinite triangle or a finite metal anode.
def airy_transmission(field, finite=False):
    alpha = (mass * field / kinetic)**(1 / 3)
    k_left = np.sqrt(fermi_energy / kinetic)
    if finite:
        k_right = np.sqrt((fermi_energy + field * thickness) / kinetic)
        ai, aip, bi, bip = airy(alpha * (phi0 / field - thickness))
        psi_z = -1j * k_right * mass / alpha
        coeff_ai = np.pi * (bip - psi_z * bi)
        coeff_bi = np.pi * (psi_z * ai - aip)
        outgoing_flux = k_right
    else:
        coeff_ai, coeff_bi = 1j, 1.0
        outgoing_flux = alpha / (np.pi * mass)
    ai, aip, bi, bip = airy(alpha * phi0 / field)
    psi = coeff_ai * ai + coeff_bi * bi
    derivative_x = -alpha * (coeff_ai * aip + coeff_bi * bip)
    incoming = (psi + derivative_x / (1j * k_left * mass)) / 2
    return outgoing_flux / (k_left * abs(incoming)**2)


slope_airy = fit_slope(np.log([airy_transmission(f) for f in fields]))
slope_finite = fit_slope(np.log([airy_transmission(f, True) for f in fields]))
assert abs(slope_airy / slope_input - 1) < 0.005

# Two-band dispersion, reading the given mass as the band-edge mass.
def two_band_slope(phi):
    integral = quad(lambda w: np.sqrt(w * (1 - w / band_gap)), 0, phi)[0]
    return 2 * np.sqrt(mass / kinetic) * integral


two_band_factor = two_band_slope(phi0) / slope_input
assert abs(two_band_factor - (1 - 0.3 * phi0 / band_gap)) < 0.01
phi_two_band = brentq(lambda p: two_band_slope(p) - slope_input, 2.5, 5)
path_mass = mass * (two_band_slope(phi_two_band)
                    / fn_slope(phi_two_band, mass))**2

# A central sheet of trapped electrons lowers the cathode field.
sheet_jump = q * trap_density * 1e4 / (static_eps * const.epsilon_0) * 1e-9
field_shift = sheet_jump / 2
nodes, dx = 99, thickness / 100
matrix = (np.diag(-2 * np.ones(nodes)) + np.diag(np.ones(nodes - 1), 1)
          + np.diag(np.ones(nodes - 1), -1))
source = np.zeros(nodes)
source[49] = sheet_jump * dx
source[-1] -= field_mid * thickness
potential = np.linalg.solve(matrix, source)
assert abs(potential[0] / dx - (field_mid - field_shift)) < 1e-9
trapped_values = np.array([current(phi0, f - field_shift, mass)
                           for f in fields])
slope_trapped = fit_slope(np.log(trapped_values / fields**2))
phi_thickness = barrier(1.03 * slope_input, mass)

assert fields[0] * thickness > phi0
assert fields[-1] < breakdown


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Input FN slope magnitude", 10 * slope_input, "MV/cm", 1)
show("Input tunnelling mass", mass, "m0", 2)
show("FN coefficient for m=1, phi=1 eV", 10 * fn_slope(1, 1), "MV/cm", 2)
show("Inferred barrier", phi0, "eV")
show("Inferred barrier in atomic units",
     phi0 * q / const.physical_constants["Hartree energy"][0], "hartree", 4)
show("Mass that would give exactly 3.1 eV", mass * (phi0 / 3.1)**3, "m0", 4)
show("Barrier for mass 0.3", phi_light, "eV")
show("Barrier for mass 0.5", phi_heavy, "eV")
show("Shift for mass 0.3", phi_light - phi0, "eV")
show("Shift for mass 0.5", phi_heavy - phi0, "eV")
show("Mass sensitivity", derivative, "eV per m0")
show("Standard uncertainty of mass", u_m, "m0", 2)
show("Standard uncertainty of slope", 10 * u_B, "MV/cm", 1)
show("Barrier uncertainty from mass", u_from_m, "eV")
show("Barrier uncertainty from slope", u_from_B, "eV")
show("Combined linear uncertainty", u_phi, "eV")
show("Uncertainty by quadrature", u_quadrature, "eV")
show("Film thickness", thickness, "nm", 1)
show("Lowest field", 10 * fields[0], "MV/cm", 1)
show("Highest field", 10 * fields[-1], "MV/cm", 1)
show("Rough breakdown field", 10 * breakdown, "MV/cm", 1)
show("Oxide voltage at lowest field", fields[0] * thickness, "V", 2)
show("Tunnel distance at lowest field", phi0 / fields[0], "nm", 2)
show("Field for local checks", 10 * field_mid, "MV/cm", 1)
show("FN exponent at local-check field", slope_input / field_mid, "", 2)
print(f"FN current at local-check field: "
      f"{fn_current(phi0, field_mid, mass):.3e} A/cm2")
show("Energy width 1/c at local-check field", 1 / c_energy, "eV", 4)
show("Direct/FN current, mass 0.3", supply_ratios[0], "", 4)
show("Direct/FN current, mass 0.5", supply_ratios[1], "", 4)
show("Slope from integrated cold current", 10 * slope_cold, "MV/cm", 2)
show("Slope from exact Airy transmission", 10 * slope_airy, "MV/cm", 2)
show("Slope if ln J is plotted", 10 * slope_without_division, "MV/cm", 2)
show("Barrier wrongly inferred from ln J",
     barrier(slope_without_division, mass), "eV")
show("Temperature", temperature, "K", 0)
show("Thermal current factor, integrated", thermal_ratio, "", 3)
show("Thermal current factor, formula", thermal_formula, "", 3)
show("Slope with thermal emission", 10 * slope_thermal, "MV/cm", 2)
show("Barrier corrected for temperature", corrected_barrier(slope_thermal), "eV")
show("Optical relative permittivity", optical_eps, "", 2)
show("Image-force barrier lowering", image_lowering, "eV")
show("Semiclassical current factor, cathode image only", image_ratio, "", 2)
show("Slope with cathode image force only", 10 * slope_image, "MV/cm", 2)
show("Barrier corrected for cathode image force only", corrected_barrier(slope_image), "eV")
show("Barrier corrected for temperature and cathode image", phi_both, "eV")
show("Rough oxide band gap", band_gap, "eV", 1)
show("Two-band/parabolic slope ratio", two_band_factor, "", 4)
show("Barrier if 0.4 is band-edge mass", phi_two_band, "eV")
show("Equivalent path mass in that case", path_mass, "m0", 3)
print(f"Trapped electron density: {trap_density:.1e} cm^-2")
show("Cathode-field reduction by traps", 10 * field_shift, "MV/cm", 3)
show("Slope with trapped electrons", 10 * slope_trapped, "MV/cm", 2)
show("Barrier corrected for traps", corrected_barrier(slope_trapped), "eV")
show("Slope with anode reflection, Fermi-level electron only", 10 * slope_finite, "MV/cm", 2)
show("Barrier from reflection shift of Fermi-level electron only", corrected_barrier(slope_finite), "eV")
show("Barrier if film is 3 percent thinner", phi_thickness, "eV")
print("verified")
```

Running it gives:

```
Input FN slope magnitude: 240.0 MV/cm
Input tunnelling mass: 0.40 m0
FN coefficient for m=1, phi=1 eV: 68.31 MV/cm
Inferred barrier: 3.137 eV
Inferred barrier in atomic units: 0.1153 hartree
Mass that would give exactly 3.1 eV: 0.4144 m0
Barrier for mass 0.3: 3.452 eV
Barrier for mass 0.5: 2.912 eV
Shift for mass 0.3: 0.316 eV
Shift for mass 0.5: -0.225 eV
Mass sensitivity: -2.614 eV per m0
Standard uncertainty of mass: 0.05 m0
Standard uncertainty of slope: 5.0 MV/cm
Barrier uncertainty from mass: 0.131 eV
Barrier uncertainty from slope: 0.044 eV
Combined linear uncertainty: 0.138 eV
Uncertainty by quadrature: 0.142 eV
Film thickness: 10.0 nm
Lowest field: 7.0 MV/cm
Highest field: 9.5 MV/cm
Rough breakdown field: 10.0 MV/cm
Oxide voltage at lowest field: 7.00 V
Tunnel distance at lowest field: 4.48 nm
Field for local checks: 8.0 MV/cm
FN exponent at local-check field: 30.00 
FN current at local-check field: 2.943e-06 A/cm2
Energy width 1/c at local-check field: 0.0697 eV
Direct/FN current, mass 0.3: 0.9640 
Direct/FN current, mass 0.5: 0.9714 
Slope from integrated cold current: 239.76 MV/cm
Slope from exact Airy transmission: 240.00 MV/cm
Slope if ln J is plotted: 256.04 MV/cm
Barrier wrongly inferred from ln J: 3.275 eV
Temperature: 300 K
Thermal current factor, integrated: 1.276 
Thermal current factor, formula: 1.268 
Slope with thermal emission: 235.78 MV/cm
Barrier corrected for temperature: 3.174 eV
Optical relative permittivity: 2.13 
Image-force barrier lowering: 0.735 eV
Semiclassical current factor, cathode image only: 11.85 
Slope with cathode image force only: 237.13 MV/cm
Barrier corrected for cathode image force only: 3.162 eV
Barrier corrected for temperature and cathode image: 3.197 eV
Rough oxide band gap: 9.0 eV
Two-band/parabolic slope ratio: 0.8879 
Barrier if 0.4 is band-edge mass: 3.424 eV
Equivalent path mass in that case: 0.307 m0
Trapped electron density: 1.0e+12 cm^-2
Cathode-field reduction by traps: 0.232 MV/cm
Slope with trapped electrons: 254.60 MV/cm
Barrier corrected for traps: 3.016 eV
Slope with anode reflection, Fermi-level electron only: 239.19 MV/cm
Barrier from reflection shift of Fermi-level electron only: 3.144 eV
Barrier if film is 3 percent thinner: 3.199 eV
verified
```
